Student: Boron ions that leave a source with no sideways motion should make a beam of zero emittance. You claim that the source magnet gives them a finite one. A magnetic force does no work, so where would it come from?

Lecturer: From rotation, acquired on leaving the field. Zero work fixes the kinetic energy, not the direction of motion. Let us first agree on what we assume.

1. Ions of mass M and charge q > 0 start on a disc of radius a, centred on the z axis, with equal numbers per unit area. On this disc the axial field is B₀ > 0.
2. The ions are cold: their transverse mechanical momentum is zero at the start, and all have the same axial momentum there.
3. All fields are static and symmetric about the axis. Neither the electric field, which includes the averaged space-charge field, nor the magnetic field has an azimuthal component. There are no collisions.
4. We evaluate the beam in a plane where the magnetic field is zero from the axis out to the beam edge.

Student: And which emittance? There are several definitions.

Lecturer: The normalised rms emittance in one transverse plane, with no factor of 4 or π:

ε = (1/Mc) √(⟨x²⟩⟨pₓ²⟩ − ⟨x pₓ⟩²).

Here pₓ is mechanical momentum, c is the speed of light, and ⟨…⟩ is an average over the ions. The means of x and pₓ vanish by symmetry.

STEP 1: THE CONSERVED QUANTITY

Student: You will now quote conservation of canonical angular momentum. I would rather see it.

Lecturer: Then start with the torque. Write L = r p_θ for the mechanical angular momentum about the axis. With no azimuthal electric field, the Lorentz force gives

dL/dt = q r (v_z B_r − v_r B_z).

Define the flux function

ψ(r,z) = ∫₀^r B_z(s,z) s ds,

which is the magnetic flux through a circle of radius r, divided by 2π. Its radial derivative is ∂ψ/∂r = r B_z. For the axial derivative, use ∇·B = 0, which reads

∂(r B_r)/∂r + r ∂B_z/∂z = 0.

Integrating from the axis to r gives ∂ψ/∂z = −r B_r. Along an ion's path, therefore,

dψ/dt = v_r r B_z − v_z r B_r.

Compare this with the torque: dL/dt = −q dψ/dt. Hence

L + qψ = constant for each ion.

Student: So an ion that starts at radius r₀ has L = 0 and ψ = B₀r₀²/2. At the end ψ = 0.

Lecturer: Exactly, and so it ends with

L = qB₀r₀²/2.

Student: I still want to know which force turns it.

Lecturer: Take an ion that crosses the fringe at constant r = r₀, close enough to the axis for B_z to depend on z alone. Then ψ = r²B_z/2, so B_r = −(r/2) dB_z/dz. The azimuthal force is q v_z B_r. Its time integral is

p_θ = q ∫ B_r dz = qB₀r₀/2,

because B_z falls from B₀ to zero. Multiplying by r₀ recovers L. The radial field of the fringe supplies the rotation.

STEP 2: FROM ROTATION TO EMITTANCE

Student: Angular momentum is not emittance. How do you get to x and pₓ?

Lecturer: By projection. At the final azimuth θ,

x = r cos θ,
pₓ = p_r cos θ − p_θ sin θ.

The starting azimuth is uniformly distributed and independent of r₀. Symmetric fields turn every ion from the same r₀ through the same angle. So θ is also uniform, and independent of r, p_r and p_θ. With ⟨cos²θ⟩ = ⟨sin²θ⟩ = 1/2 and ⟨sin θ cos θ⟩ = 0,

⟨x²⟩ = ⟨r²⟩/2,
⟨pₓ²⟩ = (⟨p_r²⟩ + ⟨p_θ²⟩)/2,
⟨x pₓ⟩ = ⟨r p_r⟩/2.

Inserting these in the definition gives

4M²c²ε² = ⟨r²⟩⟨p_r²⟩ − ⟨r p_r⟩² + ⟨r²⟩⟨p_θ²⟩.   (A)

Student: But p_r depends on the extraction electrodes, and you have told me nothing about them.

Lecturer: We need one more premise for a definite value.

5. The optics is linear: in the final plane r = m r₀ and p_r = g r₀, with the same constants m > 0 and g for all ions, and all ions are turned through the same angle.

Then p_θ = L/r = qB₀r₀/(2m). For the uniform disc,

⟨r₀²⟩ = (2/a²) ∫₀^a r₀³ dr₀ = a²/2.

The three terms of (A) become

⟨r²⟩⟨p_r²⟩ = m²g²a⁴/4,
⟨r p_r⟩² = m²g²a⁴/4,
⟨r²⟩⟨p_θ²⟩ = (m²a²/2) · q²B₀²a²/(8m²) = q²B₀²a⁴/16.

The first two cancel in (A), and m drops out of the third. So 4M²c²ε² = q²B₀²a⁴/16, and the positive root is

ε = qB₀a²/(8Mc).

Student: Then a stronger lens will not help?

Lecturer: Not within these premises. Such a lens changes m and g, and neither appears in the result.

STEP 3: TWO OBJECTIONS

Student: Perhaps cleverly nonlinear electrodes could do better.

Lecturer: Drop premise 5 and return to (A), which did not use it. The Cauchy–Schwarz inequality gives ⟨r²⟩⟨p_r²⟩ ≥ ⟨r p_r⟩², so the first two terms together are not negative. It also gives

⟨r²⟩⟨p_θ²⟩ ≥ ⟨r p_θ⟩² = ⟨L⟩².

The average of L follows from Step 1:

⟨L⟩ = qB₀⟨r₀²⟩/2 = qB₀a²/4.

Therefore ε ≥ ⟨L⟩/(2Mc) = qB₀a²/(8Mc). Under premises 1 to 4 the linear result is the minimum. Conservation of canonical angular momentum gives the bound; linear optics reaches it.

Student: My last objection is Liouville's theorem. A cold beam fills no phase-space volume, so how can it acquire an emittance?

Lecturer: The theorem concerns the full transverse volume in x, pₓ, y and p_y; ε measures a projection. In the linear case let X and Y be the starting coordinates after the common turn, and set k = qB₀/(2m). Then

x = mX,  pₓ = gX − kY,
y = mY,  p_y = gY + kX.

Four coordinates depend on two numbers, so the ions lie on a two-dimensional surface and the four-dimensional volume is still zero. But at a given x, the momentum pₓ takes different values for different Y. Once y is ignored, that dependence appears as a spread, and the projected area is finite.

NUMERICAL ILLUSTRATION

Student: Put in numbers for a microwave source delivering singly charged boron.

Lecturer: Take q = e, an ion mass of 11.009 amu and B₀ = 0.0875 T on the starting disc. For the model, assume an aperture radius a = 3 mm and a common axial kinetic energy of 30 keV after extraction. The normalised rms emittance is

ε = eB₀a²/(8Mc) = 0.00288 mm mrad.

To turn this into an angle, use the nonrelativistic axial momentum p_z = √(2MK), where K is the axial kinetic energy. With x′ = pₓ/p_z, the unnormalised rms emittance is

εMc/p_z = 1.19 mm mrad.

Suppose finally that the field-free plane is a waist with m = 1 and g = 0. The rms value of x is then a/2, and ⟨x pₓ⟩ = 0. Dividing the unnormalised emittance by a/2 gives an rms angle of

eB₀a/(4p_z) = 0.793 mrad.

In this model, that is the angular spread in x of boron ions that started with no transverse motion at all.